# Doubling Recursion for Green's Function End Blocks of a Finite Superlattice: test program

```python
"""Doubling recursion for the end blocks of a Green's function.

Result under test: for a chain of identical slices (block h, coupling tau from
slice n to n+1) the blocks G(1,1), G(1,N), G(N,1), G(N,N) of (z-H)^-1 for an
isolated segment determine those of the segment twice as long:
  X = (1 - GNN tau G11 tau^+)^-1,   Y = (1 - G11 tau^+ GNN tau)^-1
  G11' = G11 + G1N tau G11 tau^+ X GN1,   G1N' = G1N tau Y G1N
  GN1' = GN1 tau^+ X GN1,   GNN' = GNN + GN1 tau^+ GNN tau Y G1N
Tuples of blocks are always ordered (G11, G1N, GN1, GNN).
Example: GaAs/AlGaAs superlattice, one slice = one period on a monolayer grid.
Energies in eV, lengths in nm, times in ps.
"""
import time
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

solve, inv, norm = np.linalg.solve, np.linalg.inv, np.linalg.norm


def join(left, right, tau):
    """End blocks of two segments joined by tau."""
    a11, a1n, an1, ann = left
    b11, b1n, bn1, bnn = right
    one, tau_dag = np.eye(len(tau)), tau.conj().T
    from_left = solve(one - ann @ tau @ b11 @ tau_dag, an1)
    from_right = solve(one - b11 @ tau_dag @ ann @ tau, b1n)
    return (a11 + a1n @ tau @ b11 @ tau_dag @ from_left,
            a1n @ tau @ from_right,
            bn1 @ tau_dag @ from_left,
            bnn + bn1 @ tau_dag @ ann @ tau @ from_right)


def doubling(z, h, tau, steps):
    g = inv(z * np.eye(len(h)) - h)
    blocks = (g, g, g, g)
    for _ in range(steps):
        blocks = join(blocks, blocks, tau)
    return blocks


def slice_addition(z, h, tau, count, sigma_left=0.0, sigma_right=0.0):
    """Add one slice at a time; optional lead self-energies (count >= 2)."""
    zh, tau_dag = z * np.eye(len(h)) - h, tau.conj().T
    g11 = inv(zh - sigma_left)
    g1n, gn1, gnn = g11, g11, g11
    for n in range(2, count + 1):
        extra = sigma_right if n == count else 0.0
        new = inv(zh - extra - tau_dag @ gnn @ tau)
        g11 = g11 + g1n @ tau @ new @ tau_dag @ gn1
        g1n, gn1, gnn = g1n @ tau @ new, new @ tau_dag @ gn1, new
    return g11, g1n, gn1, gnn


def full_chain(h, tau, count):
    up = np.eye(count, k=1)
    return (np.kron(np.eye(count), h) + np.kron(up, tau)
            + np.kron(up.T, tau.conj().T))


def difference(blocks, reference):
    return max(norm(x - y) / norm(y) for x, y in zip(blocks, reference))


# ---- random complex blocks against inversion of the whole matrix ----
rng = np.random.default_rng(7)
size = 3
rand = rng.normal(size=(2, size, size)) + 1j * rng.normal(size=(2, size, size))
h_r, tau_r, z_r = (rand[0] + rand[0].conj().T) / 2, rand[1], 0.3 + 0.1j


def inverted_ends(count):
    g = inv(z_r * np.eye(size * count) - full_chain(h_r, tau_r, count))
    return g[:size, :size], g[:size, -size:], g[-size:, :size], g[-size:, -size:]


eight = doubling(z_r, h_r, tau_r, 3)
err_8 = difference(eight, inverted_ends(8))
thirteen = join(join(eight, doubling(z_r, h_r, tau_r, 2), tau_r),
                doubling(z_r, h_r, tau_r, 0), tau_r)
err_13 = difference(thirteen, inverted_ends(13))
err_slice = difference(slice_addition(z_r, h_r, tau_r, 8), inverted_ends(8))
assert max(err_8, err_13, err_slice) < 1e-10
asym_dagger = norm(eight[1] - eight[2].conj().T) / norm(eight[1])
asym_transpose = norm(eight[1] - eight[2].T) / norm(eight[1])
assert min(asym_dagger, asym_transpose) > 1e-2

four = doubling(z_r, h_r, tau_r, 2)
det_4 = np.linalg.det(z_r * np.eye(4 * size) - full_chain(h_r, tau_r, 4))
det_8 = np.linalg.det(z_r * np.eye(8 * size) - full_chain(h_r, tau_r, 8))
det_join = np.linalg.det(np.eye(size)
                         - four[3] @ tau_r @ four[0] @ tau_r.conj().T)
err_det = abs(det_4**2 * det_join / det_8 - 1)
assert err_det < 1e-9

# ---- superlattice model (rough typical GaAs/AlGaAs values) ----
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
hbar = const.hbar / const.e * 1e12                         # eV ps
mass, barrier_mass, gap_gaas = 0.067, 0.092, 1.5
barrier, spacing = 0.25, 0.283
n_well, n_barrier, steps = 21, 10, 3
n_cell, periods = n_well + n_barrier, 2**steps
period = n_cell * spacing
hop = kinetic / (mass * spacing**2)


def make_cell(wells=n_well, m_well=mass, m_barrier=mass):
    masses = np.r_[np.full(wells, m_well), np.full(n_barrier, m_barrier)]
    potential = np.r_[np.zeros(wells), np.full(n_barrier, barrier)]
    bond = kinetic / spacing**2 / (0.5 * (masses + np.roll(masses, -1)))
    h = (np.diag(potential + bond + np.roll(bond, 1))
         - np.diag(bond[:-1], 1) - np.diag(bond[:-1], -1))
    tau = np.zeros_like(h)
    tau[-1, 0] = -bond[-1]
    return h, tau


def bloch(phase, h, tau):
    return np.linalg.eigvalsh(h + tau * np.exp(1j * phase)
                              + tau.T * np.exp(-1j * phase))


def miniband(h, tau):
    return bloch(0, h, tau)[0], bloch(np.pi, h, tau)[0]


h, tau = make_cell()
bottom, top = miniband(h, tau)
second = bloch(np.pi, h, tau)[1]
width, centre = top - bottom, (top + bottom) / 2


def kronig_penney(energy):
    k = np.sqrt(energy * mass / kinetic)
    q = np.sqrt((barrier - energy) * mass / kinetic)
    w, b = n_well * spacing, n_barrier * spacing
    return (np.cos(k * w) * np.cosh(q * b)
            + (q * q - k * k) / (2 * k * q) * np.sin(k * w) * np.sinh(q * b))


kp_bottom = brentq(lambda e: kronig_penney(e) - 1, bottom - .005, bottom + .005)
kp_top = brentq(lambda e: kronig_penney(e) + 1, top - .005, top + .005)
grid_error = max(abs(kp_bottom - bottom), abs(kp_top - top))
assert grid_error < 1e-3


def lead_terms(energy):
    ka = np.arccos(1 - energy / (2 * hop))
    sigma_left, sigma_right = np.zeros((2, n_cell, n_cell), complex)
    sigma_left[0, 0] = sigma_right[-1, -1] = -hop * np.exp(1j * ka)
    return sigma_left, sigma_right


def open_ends(blocks, energy):
    g11, g1n, gn1, gnn = blocks
    ends = np.block([[g11, g1n], [gn1, gnn]])
    s_left, s_right = lead_terms(energy)
    zero = np.zeros_like(s_left)
    sigma = np.block([[s_left, zero], [zero, s_right]])
    return solve(np.eye(2 * n_cell) - ends @ sigma, ends)


def transmission(energy, p, broadening=0.0):
    g = open_ends(doubling(energy + 1j * broadening, h, tau, p), energy)
    g1n = g[:n_cell, n_cell:]
    s_left, s_right = lead_terms(energy)
    gam_left = 1j * (s_left - s_left.conj().T)
    gam_right = 1j * (s_right - s_right.conj().T)
    return np.trace(gam_left @ g1n @ gam_right @ g1n.conj().T).real


def wave_transmission(energy, site_energy, right_shift=0.0):
    """Iterate the wavefunction from the right lead to the left lead."""
    k_left = np.arccos(1 - energy / (2 * hop))
    k_right = np.arccos(1 - (energy - right_shift) / (2 * hop))
    after, here = 1.0 + 0j, np.exp(-1j * k_right)
    for e_site in site_energy[::-1]:
        after, here = here, (e_site - energy) / hop * here - after
    incoming = (after - here * np.exp(-1j * k_left)) / (2j * np.sin(k_left))
    return np.sin(k_right) / np.sin(k_left) / abs(incoming)**2


sites = np.tile(np.diag(h), periods)
peaks = np.array([bloch(m * np.pi / periods, h, tau)[0]
                  for m in range(1, periods)])
peak_error = max(abs(transmission(e, steps) - 1) for e in peaks)
assert peak_error < 1e-7
e_peak, e_gap = peaks[2], (top + second) / 2

table = []
wave_error = 0.0
for p in range(steps + 1):
    blocks = doubling(e_peak, h, tau, p)
    t_peak, t_gap = transmission(e_peak, p), transmission(e_gap, p)
    for e, t in ((e_peak, t_peak), (e_gap, t_gap)):
        wave = wave_transmission(e, np.tile(np.diag(h), 2**p))
        wave_error = max(wave_error, abs(t / wave - 1))
    table.append((2**p, blocks[0][0, 0], blocks[1][0, -1], blocks[3][-1, -1],
                  t_peak, t_gap))
assert wave_error < 1e-6
scan = np.linspace(bottom - 0.01, top + 0.01, 60)
scan_error = max(abs(transmission(e, steps) - wave_transmission(e, sites))
                 for e in scan)
assert scan_error < 1e-5   # a scan point may fall close to a closed-segment pole

# ---- doubling against slice-by-slice addition ----
life_cold, life_warm = 1.0, 0.2
eta = hbar / (2 * life_cold)
z = e_peak + 1j * eta
err_short = difference(doubling(z, h, tau, steps),
                       slice_addition(z, h, tau, periods))
long_steps = 10
long_double = doubling(z, h, tau, long_steps)
err_long = difference(long_double, slice_addition(z, h, tau, 2**long_steps))
assert err_short < 1e-8 and err_long < 1e-6
assert norm(long_double[1] - long_double[2].T) < 1e-6 * norm(long_double[1])


def best_time(function, count):
    times = []
    for _ in range(3):
        start = time.perf_counter()
        function(z, h, tau, count)
        times.append(time.perf_counter() - start)
    return min(times) * 1e3


time_double = best_time(doubling, long_steps)
time_slices = best_time(slice_addition, 2**long_steps)
assert time_slices > 10 * time_double

# ---- loss of digits near a level of the closed two-period segment ----
levels = np.linalg.eigvalsh(full_chain(h, tau, 2))
pole = levels[np.argmin(abs(levels - centre))]
assert bottom < pole < top
offsets, pole_errors = (1e-3, 1e-5, 1e-7), []
for offset in offsets:
    e = pole + offset
    reference = slice_addition(e, h, tau, periods, *lead_terms(e))[1][0, -1]
    doubled = open_ends(doubling(e, h, tau, steps), e)[0, -1]
    pole_errors.append(abs(doubled / reference - 1))
assert pole_errors[0] < 1e-6 and pole_errors[2] > 10 * pole_errors[0]
g_pole = slice_addition(pole, h, tau, periods, *lead_terms(pole))[1][0, -1]
gamma = -2 * lead_terms(pole)[0][0, 0].imag
slice_pole_error = abs(gamma**2 * abs(g_pole)**2
                       - wave_transmission(pole, sites))
assert slice_pole_error < 1e-7

# ---- size of neglected effects ----
band_mass = miniband(*make_cell(m_barrier=barrier_mass))
band_kane = miniband(*make_cell(m_well=mass * (1 + centre / gap_gaas)))
band_layer = miniband(*make_cell(wells=n_well + 1))
defect = np.insert(sites, 4 * n_cell + 3, 2 * hop)
t_defect = wave_transmission(e_peak, defect)
drop = width
ramp = -drop * np.arange(1, len(sites) + 1) / (len(sites) + 1)
window = np.linspace(bottom - drop, top, 6001)
t_bias = wave_transmission(window, sites + ramp, -drop).max()
field = drop / (periods * period) * 1e4                    # kV/cm
t_cold = transmission(e_peak, steps, hbar / (2 * life_cold))
t_warm = transmission(e_peak, steps, hbar / (2 * life_warm))
assert t_warm < t_cold < 1
angle, d_angle = 3 * np.pi / periods, 1e-3
slope = (bloch(angle + d_angle, h, tau)[0]
         - bloch(angle - d_angle, h, tau)[0]) / (2 * d_angle)
velocity = slope * period / hbar                           # nm/ps
phonon = 0.036
assert width < phonon
density = 1e17 * 1e-21                                     # nm^-3
fermi = kinetic / mass * (3 * np.pi**2 * density)**(2 / 3)
assert fermi < bottom
k_b = const.k / const.e

print(f"random blocks, 8 slices: relative error {err_8:.1e}")
print(f"random blocks, 13 = 8+4+1 slices: relative error {err_13:.1e}")
print(f"random blocks, slice addition: relative error {err_slice:.1e}")
print(f"determinant identity: relative error {err_det:.1e}")
print(f"random: |B-F^dagger|/|B| {asym_dagger:.2f}, "
      f"|B-F^T|/|B| {asym_transpose:.2f}")
print(f"mass {mass} m_e, barrier {barrier} eV, grid {spacing} nm")
print(f"well {n_well} and barrier {n_barrier} layers: "
      f"{n_well*spacing:.3f} and {n_barrier*spacing:.3f} nm")
print(f"period {period:.3f} nm, {periods} periods {periods*period:.2f} nm")
print(f"block size {n_cell}, grid hopping {hop:.4f} eV")
print(f"miniband {bottom*1e3:.2f} to {top*1e3:.2f} meV, "
      f"width {width*1e3:.2f} meV")
print(f"second miniband starts at {second*1e3:.2f} meV")
print(f"grid error of first miniband edges {grid_error*1e3:.3f} meV")
print("unit-transmission energies (meV):",
      " ".join(f"{e*1e3:.2f}" for e in peaks))
print(f"largest |T-1| at these energies {peak_error:.1e}")
print(f"resonance energy used {e_peak*1e3:.4f} meV, "
      f"gap energy {e_gap*1e3:.2f} meV")
print("closed-segment end elements at resonance energy (1/eV), then T:")
print("  N   G11(first,first)  G1N(first,last)  GNN(last,last)")
for row in table:
    print(f"{row[0]:3d} {row[1]:14.6f} {row[2]:16.6f} {row[3]:15.6f}")
print("  N   T(resonance)   T(gap)")
for row in table:
    print(f"{row[0]:3d} {row[4]:12.6f} {row[5]:14.4e}")
print(f"T against wavefunction: relative error {wave_error:.1e}")
print(f"T on 60-energy scan: largest difference {scan_error:.1e}")
print(f"imaginary energy for 1 ps lifetime {eta*1e3:.4f} meV")
print(f"doubling vs slices, {periods} periods: {err_short:.1e}")
print(f"doubling vs slices, {2**long_steps} periods: {err_long:.1e}")
print(f"time for {2**long_steps} periods: doubling {time_double:.2f} ms, "
      f"slices {time_slices:.1f} ms")
print(f"closed two-period level {pole*1e3:.4f} meV")
for offset, error in zip(offsets, pole_errors):
    print(f"  offset {offset:.0e} eV: relative error of G1N {error:.1e}")
print(f"slices from lead, at the level: error of T {slice_pole_error:.1e}")
for label, band in ((f"barrier mass {barrier_mass} m_e", band_mass),
                    ("nonparabolic well mass fixed at band centre", band_kane),
                    ("all wells one layer wider", band_layer)):
    print(f"{label}: centre shift {(sum(band)/2-centre)*1e3:.2f} meV, "
          f"width {(band[1]-band[0])*1e3:.2f} meV")
print(f"fifth well one layer wider: T at resonance {t_defect:.4f}")
print(f"bias {drop*1e3:.2f} mV, field {field:.2f} kV/cm, "
      f"{drop/periods*1e3:.2f} mV per period: highest T below miniband top {t_bias:.4f}")
print(f"unscattered T: {t_cold:.4f} ({life_cold} ps), "
      f"{t_warm:.4f} ({life_warm} ps)")
print(f"miniband velocity {velocity:.1f} nm/ps, free path "
      f"{velocity*life_cold:.1f} and {velocity*life_warm:.1f} nm")
print(f"optical phonon (rough) {phonon*1e3:.0f} meV")
print(f"thermal energy {k_b*4.2*1e3:.3f} meV at 4.2 K, "
      f"{k_b*300*1e3:.2f} meV at 300 K")
print(f"lead Fermi energy at 1e17 cm^-3: {fermi*1e3:.2f} meV")
print("OK")
```

It prints:

```
random blocks, 8 slices: relative error 4.6e-15
random blocks, 13 = 8+4+1 slices: relative error 8.9e-15
random blocks, slice addition: relative error 1.9e-15
determinant identity: relative error 5.4e-15
random: |B-F^dagger|/|B| 0.94, |B-F^T|/|B| 1.61
mass 0.067 m_e, barrier 0.25 eV, grid 0.283 nm
well 21 and barrier 10 layers: 5.943 and 2.830 nm
period 8.773 nm, 8 periods 70.18 nm
block size 31, grid hopping 7.1003 eV
miniband 53.71 to 83.72 meV, width 30.01 meV
second miniband starts at 200.16 meV
grid error of first miniband edges 0.209 meV
unit-transmission energies (meV): 54.53 56.98 60.90 66.02 71.87 77.61 82.03
largest |T-1| at these energies 4.8e-13
resonance energy used 60.8972 meV, gap energy 141.94 meV
closed-segment end elements at resonance energy (1/eV), then T:
  N   G11(first,first)  G1N(first,last)  GNN(last,last)
  1      -0.157048        -0.006591       -0.122057
  2      -0.167276        -0.009172       -0.130005
  4      -0.159912         0.006200       -0.124282
  8      -0.000000         0.140840       -0.000000
  N   T(resonance)   T(gap)
  1     0.109445     2.8461e-01
  2     0.173414     2.7599e-02
  4     0.094939     1.9651e-04
  8     1.000000     9.6913e-09
T against wavefunction: relative error 5.3e-14
T on 60-energy scan: largest difference 1.3e-12
imaginary energy for 1 ps lifetime 0.3291 meV
doubling vs slices, 8 periods: 6.3e-13
doubling vs slices, 1024 periods: 6.5e-12
time for 1024 periods: doubling 3.87 ms, slices 177.1 ms
closed two-period level 65.6248 meV
  offset 1e-03 eV: relative error of G1N 3.9e-13
  offset 1e-05 eV: relative error of G1N 4.4e-13
  offset 1e-07 eV: relative error of G1N 2.1e-11
slices from lead, at the level: error of T 3.9e-13
barrier mass 0.092 m_e: centre shift -6.26 meV, width 21.54 meV
nonparabolic well mass fixed at band centre: centre shift -1.23 meV, width 28.84 meV
all wells one layer wider: centre shift -4.13 meV, width 27.32 meV
fifth well one layer wider: T at resonance 0.2254
bias 30.01 mV, field 4.28 kV/cm, 3.75 mV per period: highest T below miniband top 0.9172
unscattered T: 0.3216 (1.0 ps), 0.0270 (0.2 ps)
miniband velocity 155.5 nm/ps, free path 155.5 and 31.1 nm
optical phonon (rough) 36 meV
thermal energy 0.362 meV at 4.2 K, 25.85 meV at 300 K
lead Fermi energy at 1e17 cm^-3: 11.73 meV
OK
```
